Multiple-tau correlation of heat flux: memory, smoothing and integration error

**The decision**

An equilibrium simulation of heat conduction produces a heat-flux value every few femtoseconds, while the correlations that fix the conductivity may last a hundred picoseconds. If the flux is correlated during the run and not stored, one must decide beforehand how many correlation values to keep and how strongly to average the flux at long lags. The rule for integrating the result can be chosen afterwards, provided the channels it needs were kept. A multiple-tau correlator keeps the storage small by correlating block averages. Its smoothing can be harmless for a relaxing signal and severe for an oscillating one, and the integration rule decides how much of that error reaches the conductivity.

Let J be one Cartesian component of the heat-flux density in a periodic cell of volume V at temperature T. The flux is stationary, classical and of zero mean. The conductivity along that axis is

κ = ∫₀^∞ G(t) dt, G(t) = V⟨J(0)J(t)⟩/(k_B T²).

Samples are taken at interval dt. Where the lag is an integer n, G(n) means G(n dt), with G(−n) = G(n).

**The algorithm and its cost**

Level 0 receives the samples. When a level has received m entries, it passes their mean to the next level and clears its accumulator. An entry at level l is therefore the mean of M = mˡ consecutive samples and represents a time

h = M dt.

Each level keeps its p most recent entries. A new entry is multiplied by itself and by the p − 1 earlier ones, and the products are added to the sums for j = 0, …, p − 1. Dividing each sum by its number of products gives an estimate at lag t = jh.

With S levels there are pS correlation sums and the longest lag is

t_max = (p − 1)mˢ⁻¹ dt.

Solving for S gives 1 + log_m[t_max/((p − 1)dt)], rounded up to an integer. Storage thus grows with the logarithm of the longest lag. The recent entries need another pS numbers, and the accumulators and counters add a small multiple of this.

Level l receives one entry per mˡ samples. After start-up, the number of products per sample is

p(1 + m⁻¹ + … + m⁻⁽ˢ⁻¹⁾) = p(1 − m⁻ˢ)/(1 − m⁻¹) < pm/(m − 1).

For p = 16, m = 2, S = 10 and dt = 0.010 ps, the longest lag is 15 × 512 × 0.010 = 76.80 ps. There are 160 correlation sums, against 7681 if every fine lag is kept, and 31.97 products per sample.

**What a block correlation measures**

Let A_k be the mean of the samples in block k. For two blocks j apart,

A_k = (1/M) Σₐ J(kM + a),
A_{k+j} = (1/M) Σ_b J((k + j)M + b),

where a and b run from 0 to M − 1. The samples in a pair are separated by jM + b − a. The expected block correlation, in the units of G, is therefore

F_M(j) = (1/M²) Σₐ Σ_b G(jM + b − a).

The difference n = b − a occurs M − |n| times, so

F_M(j) = Σ_{|n|<M} [(M − |n|)/M²] G(jM + n).

Block averaging thus replaces G by its average under a triangle. The weights add to one and are even in n. Their variance is that of the difference of two independent integers uniform on 0, …, M − 1. Each integer has variance (M² − 1)/12, so

Σ n²(M − |n|)/M² = (M² − 1)/6.

In a Taylor expansion of G about t = jh the first-derivative term cancels by symmetry. The second-derivative term carries half the variance:

F_M(j) − G(t) ≈ dt²(M² − 1)G″(t)/12.

This requires G to be smooth across the full triangle, whose half-width is h.

**Relaxing correlations: a uniform bound**

Take G(n) = exp(−zn) for n ≥ 0, with z the complex decay rate per sample. For j ≥ 1 every separation is positive and the double sum factors:

F_M(j) = e^(−zjM) [(1/M)Σₐ e^(za)] [(1/M)Σ_b e^(−zb)].

The first geometric sum is

(e^(zM) − 1)/(e^z − 1) = e^(z(M−1)/2) sinh(Mz/2)/sinh(z/2).

The second has the same ratio of hyperbolic sines and the opposite exponential prefactor. The prefactors cancel, leaving

F_M(j) = e^(−zjM) [sinh(Mz/2)/(M sinh(z/2))]².

For real positive z, convexity of sinh gives sinh(Mz/2) ≥ M sinh(z/2). The bracket is at least one, and smoothing raises a decaying exponential. Since also sinh(z/2) ≥ z/2, the bracket is at most sinh(y)/y with y = Mz/2.

A spliced curve reads the coarse levels from j = q = p/m onward, because finer levels cover the shorter lags. We take q to be an integer. With x = zjM = t/τ, where τ is the relaxation time, y = x/(2j) ≤ x/(2q). As sinh(y)/y grows with y,

0 ≤ F − G ≤ e^(−x){[sinh(x/2q)/(x/2q)]² − 1}.

The maximum of the right side over x is a bound independent of level and relaxation time. For large q, use [sinh(y)/y]² ≈ 1 + y²/3:

F − G ≲ x²e^(−x)/(12q²).

The derivative of x²e^(−x) vanishes at x = 2, so the largest error, relative to G(0), is close to

ε = e^(−2)/(3q²).

A mixture of relaxing exponentials with nonnegative weights obeys the same bound, because the inequality can be multiplied by each weight and added.

For q = 8 the formula gives 0.0705 % of G(0). Direct triangular averages, scanned over relaxation times from 10 to 10,000 samples, reach 0.0706 %. The slight excess is possible because ε is the large-q value of the bound, not the bound itself.

**Oscillations: where the bound fails**

A damped oscillation has complex rate γ − iω per unit time, with decay rate γ and angular frequency ω. The closed form for F still holds, but its bracket can be small: a block spanning much of a period averages the oscillation away.

For ω ≫ γ and ωh small, the relative size of the correction is ω²h²/12. At j = q we have h = t/q, and the error envelope is

ω²t²e^(−γt)/(12q²).

It peaks at γt = 2, with the value

(ω/γ)² e^(−2)/(3q²)

relative to the oscillation's amplitude. The factor (ω/γ)² is the price of oscillation. At the peak the estimate equals e^(−2)(ωh)²/12, so ωh = 1 corresponds to about 0.01. Well above that value the expansion loses accuracy and overestimates the error: for ω/γ = 31.4 and q = 16 it gives 0.17, while the largest envelope error is 0.12. An estimate of this size or larger means that the oscillation is not resolved over its whole decay. Its first periods may still be resolved, at lags where ωh is small.

**Integrating a spliced curve**

The trapezoidal rule on the spliced points has its own error. To find it, consider the tail of one exponential summed on level M from sample N = j₀M, in units of dt:

R_M(N) = M[F_M(j₀)/2 + Σ_{j>j₀} F_M(j)].

The values form a geometric series, and

1/2 + Σ_{r≥1} e^(−rzM) = (1/2)coth(Mz/2).

Inserting F and using 2 sinh(u)cosh(u) = sinh(2u), we obtain

R_M(N) = e^(−zN) sinh(Mz)/[4M sinh²(z/2)].

At a splice the rule changes from blocks of M′ = M/m samples to blocks of M, at N = qM. On each side, the integral over a segment is a difference of two tails. If the tails beyond the last lag are negligible, adding the segments and subtracting the fine trapezoidal integral leaves the jumps R_M(N) − R_M′(N). There is one more term: the interval just before the splice ends on a value taken from level M instead of M′, which adds

(M′/2)[F_M(N) − F_M′(N)],

where both values refer to sample lag N.

For slow decay, expand sinh(Mz)/M ≈ z + M²z³/6 and sinh²(z/2) ≈ z²/4. The jump becomes

R_M − R_M′ ≈ e^(−zN) z(M² − M′²)/6.

The exponential's integral is 1/z in the same units. Dividing by it, and setting M = N/q, M′ = M/m and x = zN, gives the relative bias from one splice:

(1 − m⁻²)x²e^(−x)/(6q²).

Successive splices lie at x values in ratio m, hence at spacing ln m in ln x. If they cover the whole decay, their sum can be replaced by an integral:

Σ x²e^(−x) ≈ (1/ln m)∫₀^∞ x²e^(−x) dx/x = 1/ln m.

The relative bias of κ is then

b ≈ (1 − m⁻²)/(6q² ln m).

It is positive, and for small m nearly independent of τ. For larger m the splices are too far apart for the integral to replace the sum: with q = 8 the actual bias ranges over τ from 0.98b to 1.06b at m = 4 and from about 0.8b to 1.2b at m = 8. The conditions are that τ is long compared with the first splice lag and short compared with the last lag.

For p = 16 and m = 2, b = 0.2818 %, while direct summation for an exponential lasting 1000 samples gives 0.2923 %. The difference can be traced. For slow decay the shared-node term is x³e^(−x)(1 − m⁻²)/(24mq³) per splice. Since ∫x²e^(−x)dx = 2, its sum is 1/(2mq) = 3.1 % of b. The next term of sinh contributes x⁴e^(−x)(1 − m⁻⁴)/(120q⁴) per splice; its integral supplies a factor 6 and its sum is 0.6 % of b. Together they raise b by 3.7 %, to 0.292 %.

**Removing the splice error**

Suppose that all p channels of one level are used, including those with j < q. By the triangular formula, MF_M(j) gives G(k) the weight 1 − |k − jM|/M inside its triangle. For k between jM and (j + 1)M, let u = (k − jM)/M. The two triangles covering k have weights 1 − u and u, which add to one.

Summing j from −(p − 1) to p − 1 therefore gives weight one for |k| ≤ (p − 1)M. Beyond that, the weight falls linearly to zero at |k| = pM. Since F and G are even, half of this sum is

K_M = h[F_M(0)/2 + Σ_{j=1}^{p−1} F_M(j)]
 = dt[G(0)/2 + Σ_{k≥1} w(k)G(k)],

where w is the weight just described. This is an identity, valid for oscillations as well. Smoothing has moved correlation between neighbouring lags without changing its sum. What remains is the cutoff, centred at

t_c = (p − 1/2)h,

and the discretization error of the original sampling. Each level supplies such an integral at its own cutoff, so a sequence of levels shows, within the statistical noise, whether κ has reached a plateau. The spliced curve remains useful for seeing the shape of G.

**Statistical error**

For a Gaussian flux, the average of a product of four block values splits into products of pair averages. Two estimates of F(j) taken r blocks apart then have covariance F(r)² + F(r + j)F(r − j). With N_l blocks in a run much longer than the correlation time,

Var F̂(j) ≈ [1/(N_l − j)] Σ_r [F(r)² + F(r + j)F(r − j)].

For the integral, consider first blocks long enough to be nearly independent, with variance v = F(0). Then κ ≈ hv/2. With N_l ≫ p, the variance of F̂(0) is 2v²/N_l and that of each other channel is v²/N_l, with no covariance between channels. Hence

Var K̂ ≈ h²[(1/4)(2v²/N_l) + (p − 1)v²/N_l] = h²v²(p − 1/2)/N_l.

Dividing by κ² = h²v²/4, and using N_l = t_run/h, gives the relative standard deviation

σ_κ/κ ≈ 2√(t_c/t_run).

A longer cutoff loses less of the tail but admits more noise. Block averaging does not repeal this trade.

A nonzero mean J₀ would add J₀² to every flux correlation and make the integral grow with the cutoff. If the mean is unknown and the sample mean is subtracted, each correlation is lowered by about the variance of that mean, which is 2κ/t_run in the units of G. The integral then falls by a fraction 2t_c/t_run. In the example below the mean is known to be zero and is not subtracted.

**A model flux for cubic barium titanate**

In undoped BaTiO₃ the lattice carries most of the heat, and optical vibrations can enter the flux. This makes it a suitable setting for a synthetic Gaussian flux with rough parameters. The temperature is 450 K, and the periodic cell has a 4.0 nm edge and 5000 atoms. Three relaxing channels contribute 0.80, 1.20 and 0.60 W/(m K), with relaxation times 0.3, 2.0 and 12.0 ps. Each has initial amplitude κᵢ/τᵢ. A 5.0 THz oscillation with decay time 1.0 ps has amplitude 6.0 W/(m K ps). The total at zero lag is

G(0) = 0.80/0.3 + 1.20/2.0 + 0.60/12.0 + 6.0 = 9.32 W/(m K ps).

The oscillation supplies 64 % of G(0), but its integral is

6.0γ/(γ² + ω²) = 6.0/(1 + 31.4²) = 0.006 W/(m K),

with rates in ps⁻¹. The model conductivity is 2.606 W/(m K).

Here ω/γ = 31.4. For q = 8 the oscillation estimate is 31.4² × 0.000705 = 0.70 of the optical amplitude, so the expansion has failed. The largest smoothing error found on the spliced curve is 13.9 % of G(0), about 200 times the relaxing-mode value. With p = 64 and m and dt unchanged, q = 32. The envelope estimate falls to 0.043 of the optical amplitude, or 2.8 % of G(0), and the error found is 1.9 %.

The lag 2.56 ps shows the mechanism. There G is 0.351 W/(m K ps), but the block correlation is expected to be 0.211. The relaxing channels alone give

2.667e^(−8.53) + 0.600e^(−1.28) + 0.050e^(−0.213) = 0.208,

in the same unit. Blocks of 0.32 ps, longer than the 0.20 ps optical period, have removed nearly all of the oscillation.

The consequences for the integral are listed below, with p = 16 and m = 2 unless stated. The spliced integrals are compared with the fine trapezoidal integral up to the same longest lag, and the complete-level sum with the model's κ. Percentages are relative to κ.

- The spliced integral is too large by 0.080 W/(m K), or 3.1 % of κ.
- Without the optical term, its bias is 0.007 W/(m K), or 0.3 %.
- With p = 64 and eight levels, which reach nearly the same longest lag, the bias with all modes is 0.004 W/(m K), or 0.14 %.
- The complete top level with p = 16 has a bias of −0.0007 W/(m K), or −0.03 %.

Thus, in this example, an oscillation that carries 0.2 % of the conductivity causes most of the splice error, and summing a complete level removes that error without more channels. The size and sign of the splice error depend on the frequency: with the other parameters unchanged, it is −0.078 W/(m K) at 3.0 THz and −0.001 W/(m K) at 4.8 THz. The small remainder of the complete-level sum has two parts. With h = 5.12 ps the cutoff is 15.5 × 5.12 = 79.36 ps. The slowest channel loses about 0.60e^(−79.36/12.0) = 0.0008 W/(m K). The fine trapezoidal rule returns about dt²|G′(0)|/12 = 0.0001 W/(m K), since the initial slope is −(2.667/0.3 + 0.600/2.0 + 0.050/12.0 + 6.0) = −15.2 W/(m K ps²).

**Noise in the sampled runs**

The flux was sampled in 96 independent runs of 2.621 ns. For one run, the integral's predicted relative scatter is 2√(79.36/2621) = 34.8 %; the observed value is 31.3 %. The prediction assumed nearly independent blocks, which is not accurate for the 12 ps channel. Including the correlation between blocks in the Gaussian variance, however, lowers the prediction only to 34.3 %. Most of the difference is therefore compatible with sampling scatter, since 96 runs determine a standard deviation to roughly 7 % of itself. The mean over all runs is 2.585 ± 0.083 W/(m K), consistent with the model. Its standard error is 3.2 %, about the size of the spliced-integral bias. At this total length of 252 ns, the choice of integration rule matters as much as the remaining noise.

At lag 20.48 ps, a single fine lag has a measured noise of 0.112 W/(m K ps) per run, against 0.034 for blocks of 2.56 ps. The variance formula shows why. At this lag its second term is small, and the raw variance is nearly the integral of G² over positive and negative times, divided by t_run. From the predicted noise of 0.0946 and the 2601 ps over which pairs at this lag exist, that integral is 0.0946² × 2601 = 23.3. The optical part contributes about 36 × 1/2 = 18 in the same units, or 77 %, and the blocks suppress it. The block noise agrees with its prediction of 0.0343. The raw noise lies 19 % above its prediction, more than the rough 7 % uncertainty; a larger sample of 384 runs of the same Gaussian flux gives 0.094, so the excess is an unusually large fluctuation of these 96 runs. The correlation itself is 0.009 W/(m K ps) at this lag, so even the quieter estimate from one run does not resolve it.

**The model beside the material**

The model's conductivity of 2.6 W/(m K) is of the rough size known for BaTiO₃, a few W/(m K), but it was put in through the chosen channels and is not a prediction. The 450 K setting lies above the transition to the cubic phase, at roughly 400 K. Real optical modes have many frequencies and lifetimes, and the soft polar mode is strongly damped; a lifetime of five periods is a demanding case for the correlator. Classical statistics are another concern. At 450 K the quantum heat capacity of a mode is 0.98 of the classical value at 5 THz and 0.69 at 20 THz, a rough upper phonon frequency. The finite cell also omits long acoustic waves. For a Debye branch with lifetime proportional to inverse squared frequency, equal frequency intervals carry equal heat. Removing every wave number below the smallest one in the cell would then remove a share equal to its ratio to the Debye wave number, here 16 % of the acoustic part. This overstates the loss, because the smallest allowed wave vectors also represent part of the removed region. Summing the same heat contribution, proportional to the inverse squared wave number, over the cell's discrete nonzero wave vectors gives a missing share of about 11 %. This share and the 31 % reduction of the heat capacity at 20 THz are well above the 3.1 % splice bias, while the 2 % reduction at 5 THz is not; the net effect on κ depends on which modes carry the heat. Correct correlation analysis gives the conductivity of the simulated system; it does not repair that system's physics.

**Choosing the settings**

If κ is the aim, keep every channel on every level and use complete-level sums. Choose the cutoff by weighing the lost tail against 2√(t_c/t_run). This formula is unreliable when the blocks are not long compared with the correlation time. In the example it overstates the noise: for one run and a cutoff of 9.92 ps it gives 12.3 %, while the Gaussian variance with correlated blocks gives 10.5 %. When positive and negative parts of G largely cancel in κ, it can understate the noise severely: for G = e^(−t/0.3)/0.3 − 0.8e^(−t/12)/12, with t in ps, the same run length and cutoff give 38 % of κ. If the curve itself must show a weakly damped oscillation, choose q from the required error ε_o relative to its amplitude:

q ≳ (ω/γ)√[e^(−2)/(3ε_o)].

For ε_o = 1 % and ω/γ = 31.4 this gives q ≈ 67, or p ≈ 134 at m = 2. The estimate applies while ωh is small at the lags where the oscillation remains visible. For sums of relaxing exponentials with nonnegative weights, q = 8 already limits the smoothing error to about 0.07 % of G(0); with weights of mixed sign the error can be larger. The numerical output lists the main values used here.

Calculated quantities

```
Channels p = 16; ratio m = 2; levels = 10; q = 8
Sampling interval = 0.010 ps
Longest stored lag = 76.80 ps
Correlation sums: multiple-tau = 160
Correlation sums: all fine lags = 7681
Products per sample, multiple-tau = 31.97
Temperature = 450 K; cell edge = 4.0 nm
Lattice spacing = 0.40 nm; atoms = 5000
Relaxing channel 1: kappa = 0.80 W/(m K), tau = 0.3 ps
Relaxing channel 2: kappa = 1.20 W/(m K), tau = 2.0 ps
Relaxing channel 3: kappa = 0.60 W/(m K), tau = 12.0 ps
Optical: 5.0 THz, decay 1.0 ps, amplitude 6.0 W/(m K ps)
Kernel at zero lag = 9.3167 W/(m K ps)
RMS heat flux = 20.17 GW/m^2
Optical conductivity share = 0.00607 W/(m K)
Model conductivity = 2.60607 W/(m K)
Relaxing smoothing error: formula = 0.0705 % of C(0)
Relaxing smoothing error: scan = 0.0706 % of C(0)
Universal splice bias p=16: direct = 0.2923 %
Universal splice bias p=16: formula = 0.2818 %
Example largest curve error p=16 = 13.881 % of G(0)
Example largest curve error p=64 = 1.866 % of G(0)
Splice bias, all modes p=16 = 0.07965 W/(m K)
Splice bias, tail formula p=16 = 0.07968 W/(m K)
Splice bias, relaxing only p=16 = 0.00738 W/(m K)
Splice bias, all modes p=64 = 0.00371 W/(m K)
Complete-level expected kappa = 2.60539 W/(m K)
Complete-level bias = -0.00068 W/(m K)
Independent streams = 96; each run = 2.621 ns
Lag ps | exact G | expected F | sampled F | standard error
G, F and their errors below are in W/(m K ps)
0.16 | 3.74756 | 3.70186 | 3.70875 | 0.00745
0.64 | 1.77659 | 1.43006 | 1.43220 | 0.00700
2.56 | 0.35107 | 0.21069 | 0.20697 | 0.00457
10.24 | 0.02495 | 0.02503 | 0.03050 | 0.00345
20.48 | 0.00909 | 0.00913 | 0.00869 | 0.00350
40.96 | 0.00165 | 0.00167 | -0.00029 | 0.00245
Sampled kappa = 2.585 W/(m K)
Standard error of sampled kappa = 0.083 W/(m K)
Effective integral cutoff = 79.36 ps
Single-stream kappa scatter: measured = 31.3 %
Single-stream kappa scatter: formula = 34.8 %
Noise at 20.48 ps, raw: measured = 0.1122 W/(m K ps)
Noise at 20.48 ps, raw: formula = 0.0946 W/(m K ps)
Noise at 20.48 ps, block: measured = 0.0343 W/(m K ps)
Noise at 20.48 ps, block: formula = 0.0343 W/(m K ps)
Quantum/classical heat capacity at 5 THz = 0.9766
Quantum/classical heat capacity at 20 THz = 0.6937
Missing long-wave acoustic share, estimate = 16.1 %
Cell temperature fluctuation = 3.67 K
Rough highest phonon frequency = 20 THz
Sampling frequency limit = 50 THz
```
